\section*{Appendix: Margules series and the Gibbs--Duhem constraint}

\subsection*{Conventions}

A homogeneous binary substitutional solution contains components 1 and 2 with mole fractions $x_1+x_2=1$. Temperature $T$ and pressure $p$ are fixed throughout, and $x_2$ is the independent variable. A prime denotes the derivative with respect to $x_2$. The chemical potentials per mole are
\begin{equation}
\mu_i=\mu_i^\circ+RT\ln(\gamma_i x_i),\qquad L_i\equiv\ln\gamma_i ,
\label{eq:mu}
\end{equation}
where $\mu_i^\circ$ belongs to pure component $i$ in the structure of the solution. This is the Raoult reference, and it gives $L_i\to0$ as $x_i\to1$.

Three further premises are used. The functions $L_1$ and $L_2$ are continuously differentiable for $0<x_2<1$. Each solute obeys Henry's law at infinite dilution, so that $L_i$ tends to a finite limit $L_i^\infty$ as $x_i\to0$. Where $L_1$ is written as a series in $x_2$, the series is a polynomial or has a radius of convergence larger than 1, so it may be differentiated and integrated term by term on $0\le x_2\le1$.

\subsection*{Problem 1: the constraint on activity coefficients}

Show that $L_1$ and $L_2$ cannot be chosen independently, and express $L_2$ through the slope of $L_1$.

\paragraph{Solution.}
At fixed $T$ and $p$ the Gibbs--Duhem equation reads $x_1\,d\mu_1+x_2\,d\mu_2=0$. Inserting \eqref{eq:mu} and dividing by $RT$ gives
\begin{equation}
x_1\,d\ln x_1+x_2\,d\ln x_2+x_1\,dL_1+x_2\,dL_2=0 .
\end{equation}
The first two terms are $dx_1+dx_2$, which is zero because the mole fractions sum to 1. What remains is
\begin{equation}
x_1L_1'+x_2L_2'=0 .
\label{eq:gd}
\end{equation}
Thus $L_2'=-(1-x_2)L_1'/x_2$. The Raoult reference for component 2 sets $L_2=0$ at $x_2=1$, and integration from $x_2$ to 1 yields
\begin{equation}
L_2(x_2)=\int_{x_2}^{1}\frac{1-t}{t}\,L_1'(t)\,dt .
\label{eq:int}
\end{equation}
The function $L_1$ therefore fixes $L_2$ completely. The weight $(1-t)/t$ grows without bound as $t\to0$, and this restricts the behaviour of $L_1$ near pure component 1.

\subsection*{Problem 2: the two missing terms}

Let $L_1=a_0+a_1x_2+a_2x_2^2+a_3x_2^3+\dots$ Show that $a_0=a_1=0$, and identify the premise that removes each term.

\paragraph{Solution.}
At $x_2=0$ the solution is pure component 1, where the Raoult reference demands $L_1=0$. Hence $a_0=0$. This step does not involve the Gibbs--Duhem equation, which contains derivatives of $L_1$ and is blind to a constant.

For the linear term, insert the series into \eqref{eq:int}:
\begin{equation}
L_2=a_1\left(x_2-1-\ln x_2\right)+\int_{x_2}^{1}(1-t)\sum_{n\ge2}n\,a_n t^{\,n-2}\,dt .
\label{eq:log}
\end{equation}
The integrand of the remaining integral is bounded on $0\le t\le1$, so that integral stays finite as $x_2\to0$. The first term contains $-a_1\ln x_2$, which diverges unless $a_1=0$. Henry's law requires a finite $L_2^\infty$, and therefore $a_1=0$.

The same conclusion can be read from the activity of the solute. With $a_1\ne0$, equation \eqref{eq:log} makes $\gamma_2x_2$ proportional to $x_2^{1-a_1}$ at small $x_2$, whereas Henry's law requires proportionality to $x_2$.

The series thus begins with the quadratic term,
\begin{equation}
L_1=\sum_{n\ge2}a_nx_2^{\,n}.
\label{eq:series}
\end{equation}
Since $L_1$ and $L_1'$ both vanish at $x_2=0$, the solvent activity $\gamma_1x_1$ has slope 1 with respect to $x_1$ at $x_1=1$. It is tangent there to the line of Raoult's law.

\subsection*{Problem 3: the partner of each power}

Find the contribution to $L_2$ that belongs to a single term $a_nx_2^n$ with $n\ge2$.

\paragraph{Solution.}
Equation \eqref{eq:int} is linear in $L_1$, so each power can be treated separately. For one term,
\begin{equation}
\int_{x_2}^{1}(1-t)\,n\,t^{\,n-2}\,dt
=\frac{n}{n-1}\left(1-x_2^{\,n-1}\right)-\left(1-x_2^{\,n}\right).
\end{equation}
Collecting the constants gives $n/(n-1)-1=1/(n-1)$, and the sum over all terms is
\begin{equation}
L_2=\sum_{n\ge2}a_n\left[x_2^{\,n}-\frac{n}{n-1}\,x_2^{\,n-1}+\frac{1}{n-1}\right].
\label{eq:partner}
\end{equation}
Each bracket vanishes at $x_2=1$, as the Raoult reference for component 2 requires. At $x_2=0$ each bracket equals $1/(n-1)$, so the limiting value is
\begin{equation}
L_2^\infty=\sum_{n\ge2}\frac{a_n}{n-1}.
\label{eq:linf}
\end{equation}
This sum converges because $\sum a_n$ converges absolutely for a radius of convergence larger than 1. Removing the constant and linear terms is therefore also sufficient for a regular $L_2$.

\subsection*{Problem 4: the cubic Margules pair}

Truncate the series after the cubic term,
\begin{equation}
L_1=a_2x_2^2+a_3x_2^3 ,
\label{eq:l1}
\end{equation}
and write $L_2$ in powers of $x_1$. Then express both functions through their limits at infinite dilution.

\paragraph{Solution.}
For $n=2$ the bracket in \eqref{eq:partner} is $x_2^2-2x_2+1=x_1^2$. For $n=3$ it is $x_2^3-\tfrac32x_2^2+\tfrac12$. Substituting $x_2=1-x_1$ in the latter gives
\begin{equation}
\left(1-3x_1+3x_1^2-x_1^3\right)-\tfrac32\left(1-2x_1+x_1^2\right)+\tfrac12
=\tfrac32x_1^2-x_1^3 .
\end{equation}
The constant and linear terms cancel here too, in agreement with Problem 2 applied to component 2. The result is
\begin{equation}
L_2=\left(a_2+\tfrac32a_3\right)x_1^2-a_3x_1^3 .
\label{eq:l2}
\end{equation}
The cubic coefficient changes sign between the two components, and the quadratic coefficient is shifted by $\tfrac32a_3$. No new parameter enters.

The limits are $L_1^\infty=a_2+a_3$ and $L_2^\infty=a_2+\tfrac12a_3$. Solving for the coefficients gives
\begin{equation}
a_2=2L_2^\infty-L_1^\infty,\qquad a_3=2\left(L_1^\infty-L_2^\infty\right),
\end{equation}
and \eqref{eq:l2} becomes
\begin{equation}
L_2=\left(2L_1^\infty-L_2^\infty\right)x_1^2+2\left(L_2^\infty-L_1^\infty\right)x_1^3 .
\end{equation}
Equation \eqref{eq:l1} has the same form with the indices 1 and 2 exchanged. The pair therefore treats the components alike, although \eqref{eq:l1} and \eqref{eq:l2} look different. For $a_3=0$ the two limits coincide, and the solution is described by one symmetric parameter.

\subsection*{Problem 5: one measured component is enough}

Define $\alpha(x_2)=L_1/x_2^2$. Express $L_2$ through $\alpha$ without derivatives, and find where the limits at infinite dilution appear on a graph of $\alpha$ for the cubic pair.

\paragraph{Solution.}
By \eqref{eq:series} the function $\alpha$ is finite at $x_2=0$. Put $L_1=\alpha t^2$ into \eqref{eq:int} and integrate by parts. The derivative of $(1-t)/t$ is $-1/t^2$, so the factor $t^2$ cancels in the remaining integral:
\begin{equation}
L_2(x_2)=-x_1x_2\,\alpha(x_2)+\int_{x_2}^{1}\alpha(t)\,dt .
\label{eq:alpha}
\end{equation}
At $x_2=0$ this reduces to $L_2^\infty=\int_0^1\alpha\,dt$, which reproduces \eqref{eq:linf} term by term. At $x_2=1$ the definition of $\alpha$ gives $L_1^\infty=\alpha(1)$.

For the cubic pair, $\alpha=a_2+a_3x_2$ is a straight line. Its mean over the whole range is its value at the midpoint, and therefore
\begin{equation}
L_1^\infty=\alpha(1),\qquad L_2^\infty=\alpha\!\left(\tfrac12\right).
\label{eq:mid}
\end{equation}
Two readings of $\gamma_1$ at different compositions fix the line, and with it the activity coefficients of both components.

\subsection*{Problem 6: excess Gibbs energy and the area rule}

Find the excess Gibbs energy of the cubic pair, and show that the integral of $\ln(\gamma_1/\gamma_2)$ over the full composition range vanishes.

\paragraph{Solution.}
Let $g=x_1L_1+x_2L_2$ be the excess Gibbs energy divided by $RT$ per mole. The terms in $a_2$ combine to $x_1x_2(x_2+x_1)=x_1x_2$. The terms in $a_3$ give
\begin{equation}
x_1x_2\left(x_2^2-x_1^2+\tfrac32x_1\right)=x_1x_2\left(x_2+\tfrac12x_1\right),
\end{equation}
where $x_2^2-x_1^2=x_2-x_1$ was used. With $x_2+\tfrac12x_1=\tfrac12(1+x_2)$ the result is
\begin{equation}
g=x_1x_2\left[a_2+\tfrac12a_3(1+x_2)\right].
\label{eq:g}
\end{equation}

For the area, differentiate the definition of $g$. Since $x_1'=-1$,
\begin{equation}
g'=L_2-L_1+\left(x_1L_1'+x_2L_2'\right)=L_2-L_1
\label{eq:gprime}
\end{equation}
by \eqref{eq:gd}. Finite limits at infinite dilution and the Raoult references make $g$ vanish at both ends. Hence
\begin{equation}
\int_0^1\ln\frac{\gamma_1}{\gamma_2}\,dx_2=g(0)-g(1)=0 .
\label{eq:area}
\end{equation}
This argument did not use a truncated series. For the cubic pair the cancellation can be followed directly, because $L_1$ and $L_2$ each integrate to $\tfrac13a_2+\tfrac14a_3$.

\subsection*{Problem 7: what each test detects}

Two faulty versions of the second activity coefficient are proposed for the $L_1$ of \eqref{eq:l1}. Version A adds a constant $b$ to the correct $L_2$. Version B copies the coefficients of component 1, $L_2^{B}=a_2x_1^2+a_3x_1^3$. Apply the differential test \eqref{eq:gd} and the area test \eqref{eq:area} to both.

\paragraph{Solution.}
In version A the derivative of $L_2$ is unchanged, so \eqref{eq:gd} is satisfied. The area becomes $-b$. A wrong reference state thus passes the differential test and fails the area test.

In version B the two functions are mirror images, so their integrals are equal and the area vanishes. The left side of \eqref{eq:gd} is now
\begin{equation}
x_1\left(2a_2x_2+3a_3x_2^2\right)-x_2\left(2a_2x_1+3a_3x_1^2\right)
=3a_3x_1x_2(x_2-x_1).
\end{equation}
For $a_3\ne0$ this differs from zero at every interior composition except $x_2=\tfrac12$. Version B therefore passes the area test and fails the differential test. At infinite dilution it gives $a_2+a_3$ in place of $a_2+\tfrac12a_3$, which multiplies the correct $\gamma_2^\infty$ by $\exp(a_3/2)$.

A vanishing area is thus a necessary condition for consistency, but not a sufficient one. The differential test together with the Raoult condition $L_2=0$ at $x_2=1$ is sufficient, since these two statements led to the unique solution \eqref{eq:int}.

\subsection*{Problem 8: convexity of the Gibbs energy}

Find a simple condition on $a_2$ and $a_3$ under which the solution cannot lower its Gibbs energy by splitting into two solutions described by the same model.

\paragraph{Solution.}
Measured from the pure components, the Gibbs energy of mixing divided by $RT$ per mole is
\begin{equation}
m=x_1\ln x_1+x_2\ln x_2+g .
\label{eq:m}
\end{equation}
The second derivative of the ideal part is $1/x_1+1/x_2=1/(x_1x_2)$. From \eqref{eq:gprime} and \eqref{eq:gd}, $g''=L_2'-L_1'=-L_1'/x_2$. For the cubic pair this gives
\begin{equation}
m''=\frac{1}{x_1x_2}-2a_2-3a_3x_2 .
\label{eq:curv}
\end{equation}
The product $x_1x_2$ is at most $\tfrac14$, so the first term is at least 4. The expression $2a_2+3a_3x_2$ is linear in $x_2$ and takes its largest value at an end of the range. Consequently
\begin{equation}
2a_2<4\quad\text{and}\quad 2a_2+3a_3<4
\label{eq:convex}
\end{equation}
guarantee $m''>0$ at every interior composition. The curve is then strictly convex and coincides with its own lower convex hull. A mixture of two solutions lies on a chord, and every chord lies above the curve.

\subsection*{Problem 9: a silicon--germanium alloy}

A stress-free crystalline Si--Ge alloy is modelled as a binary substitutional solution at $T=1100$~K, with Si as component 1 and Ge as component 2. The pure crystals at the same temperature and pressure are the references. Two assumed readings of the silicon activity coefficient describe the model alloy: $\gamma_1=1.12$ at $x_2=0.4$ and $\gamma_1=1.70$ at $x_2=0.8$. Assume the cubic pair. Determine the coefficients, the activity coefficients of germanium, the area under each curve and the shape of the Gibbs energy. Then find how an error in either reading affects $\gamma_2^\infty$.

\paragraph{Solution.}
\emph{Coefficients.} The readings give $\alpha=0.708$ at the first composition and $\alpha=0.829$ at the second. The slope and intercept of the straight line through these points are
\begin{equation}
a_3=0.302,\qquad a_2=0.588.
\end{equation}

\emph{Germanium.} Equation \eqref{eq:l2} now yields $\gamma_2$ without any reading on germanium. The table lists the results, together with the Gibbs energy of mixing per atom, $k_{\mathrm B}T\,m$.

\begin{center}
\begin{tabular}{cccc}
$x_2$ & $\gamma_1$ & $\gamma_2$ & $k_{\mathrm B}T\,m$ (meV per atom)\\ \hline
$0.4$ & $1.12$ & $1.36$ & $-45.6$\\
$1/2$ & $1.20$ & $1.25$ & $-46.4$\\
$0.8$ & $1.70$ & $1.04$ & $-34.4$
\end{tabular}
\end{center}

By \eqref{eq:mid} the limits at infinite dilution are $\gamma_1^\infty=2.43$ for silicon in germanium and $\gamma_2^\infty=2.09$ for germanium in silicon. The silicon value is the larger one because $a_3$ is positive. Copying the silicon coefficients to germanium, as in version B of Problem 7, would multiply $\gamma_2^\infty$ by $1.16$.

\emph{Area.} The integrals of $\ln\gamma_1$ and $\ln\gamma_2$ over the full range are both $0.271$, so their difference vanishes as \eqref{eq:area} requires.

\emph{Shape.} The two expressions in \eqref{eq:convex} are $2a_2=1.18$ and $2a_2+3a_3=2.08$. Both are below 4, so the Gibbs energy of the model alloy is strictly convex. At this temperature no pair of model alloys with different compositions has a lower Gibbs energy than the homogeneous alloy of the same overall composition.

\emph{Reading errors.} Let $u$ and $v$ be the values of $x_2$ at the first and second reading. Evaluating the line through the two points at $x_2=\tfrac12$ gives
\begin{equation}
\ln\gamma_2^\infty=w_u\ln\gamma_1(u)+w_v\ln\gamma_1(v),
\end{equation}
\begin{equation}
w_u=\frac{v-\frac12}{(v-u)\,u^2},\qquad
w_v=\frac{\frac12-u}{(v-u)\,v^2}.
\end{equation}
Here $w_u=4.69$ and $w_v=0.391$. If the first reading is too high by an assumed 1\%, the inferred $\gamma_2^\infty$ rises by 4.77\%. The same relative error in the second reading raises it by 0.389\%. The reading at the lower germanium content has the greater influence, because its logarithm is divided by the smaller square $u^2$ and its composition lies closer to the midpoint at which the line is evaluated.